# Relaxing a coherent random SiGe film in the Keating model

## 1. A pure film, solved by hand

Take a pure germanium crystal grown on silicon (001) and forced to adopt silicon's in-plane lattice parameter $l$. Its normal parameter $p$ is free, and its stress-free parameter is $a_0$. The Keating energy, with every bond and every angle counted once, is

$$E=\sum_{\rm bonds}\frac{3\alpha}{8d^2}(r^2-d^2)^2+\sum_{\rm angles}\frac{3\beta}{8d^2}\Big(\mathbf r_1\!\cdot\mathbf r_2+\frac{d^2}{3}\Big)^2,\qquad d^2=\frac{3a_0^2}{16}.$$

Here $\alpha$ resists bond stretching and $\beta$ resists bending. Both terms vanish in the unstrained crystal, where the tetrahedral angle has cosine $-1/3$.

The four bonds of an atom are $(l\delta_x,l\delta_y,p\delta_z)/4$, with $\boldsymbol\delta=(1,1,1),(1,-1,-1),(-1,1,-1),(-1,-1,1)$. Each site keeps a fourfold rotation-reflection axis along the normal. No vector survives that operation, so the force on every atom is zero and $p$ is the one unknown. Define

$$u=\frac{l^2}{a_0^2}-1,\qquad v=\frac{p^2}{a_0^2}-1 .$$

Every bond has $r^2=(2l^2+p^2)/16$, hence $r^2-d^2=a_0^2(2u+v)/16$. Two of the six angles join bonds on the same side of the atom, with $\mathbf r_1\cdot\mathbf r_2=(p^2-2l^2)/16$. The other four have $\mathbf r_1\cdot\mathbf r_2=-p^2/16$. Adding $d^2/3=a_0^2/16$ gives $a_0^2(v-2u)/16$ and $-a_0^2v/16$. An atom owns two bonds and six angles, and $3/(8d^2)=2/a_0^2$, so

$$E_{\rm atom}=\frac{2}{a_0^2}\frac{a_0^4}{256}\big[2\alpha(2u+v)^2+2\beta(v-2u)^2+4\beta v^2\big]
=\frac{a_0^2}{64}\big[\alpha(2u+v)^2+\beta(v-2u)^2+2\beta v^2\big].$$

Divide by the reference volume $a_0^3/8$ and write $u=2\eta$, $v=2\eta_3$, where $\eta,\eta_3$ are Green strains:

$$W=\frac1{2a_0}\big[4(\alpha+\beta)\eta^2+4(\alpha-\beta)\eta\eta_3+(\alpha+3\beta)\eta_3^2\big].$$

Cubic elasticity has $W=\frac12[2(C_{11}+C_{12})\eta^2+4C_{12}\eta\eta_3+C_{11}\eta_3^2]$. Comparing coefficients,

$$C_{11}=\frac{\alpha+3\beta}{a_0},\qquad C_{12}=\frac{\alpha-\beta}{a_0},$$

and the $\eta^2$ coefficient agrees as well. A free normal length means $\partial W/\partial\eta_3=0$, so $\eta_3=-(2C_{12}/C_{11})\eta$. With $\kappa=2C_{12}/C_{11}$,

$$\boxed{p^2=a_0^2\left[1-\kappa\left(\frac{l^2}{a_0^2}-1\right)\right]}$$

For the uniform Keating crystal this holds at finite strain, because the energy is quadratic in the squared lengths. It requires $\kappa u<1$. This condition does not guarantee stability: under strong enough compression the uniform crystal can become unstable to atomic displacements.

Two limits show its meaning. If $\beta\to0$, then $\kappa\to2$ and $2l^2+p^2=3a_0^2$: the bonds keep their length and the angles yield. If $\alpha=\beta$, then $C_{12}=0$ and $p$ does not respond to $l$.

The usual linear law follows from $l=a_0(1+e)$, $u=2e+e^2$. Expanding the square root to second order,

$$\frac p{a_0}=1-\frac{\kappa(2e+e^2)}2-\frac{\kappa^2(2e)^2}{8}+\dots=1-\kappa e-\frac{\kappa(1+\kappa)}2e^2+\dots$$

For germanium on silicon, with the inputs of section 5, atomistic relaxation and the squared law both give $p=0.5822223$ nm. The linear law gives 0.5828016 nm, larger than the model result by $5.8\times10^{-4}$ nm. This comparison is internal to the Keating model; section 7 states how real anharmonicity changes it.

## 2. The alloy problem

In a random alloy the bonds have different natural lengths and the atoms leave their ideal sites. The film is represented by a supercell of $n^3$ conventional cells containing $N=8n^3$ atoms. Its in-plane period is fixed at $n a_{\rm Si}$; its normal period $np$ is free. Periodicity is also applied along the normal, so this is the interior of a film, without surfaces or an explicit interface.

A Si-Ge bond takes the arithmetic means of the pure natural lengths, $\alpha$ and $\beta$. An angle takes the mean $\beta$ of its two bonds, and its $d^2$ becomes $d_1d_2$. These mixing rules are part of the model.

Write each bond vector as

$$\mathbf b=\tfrac14(l\delta_x,l\delta_y,p\delta_z)+\mathbf u_j-\mathbf u_i .$$

The displacements $\mathbf u$ are measured from sites that stretch with the cell. Collect all $\mathbf u_i$, $l$ and $p$ in a vector $y$. Each Cartesian component is then linear, $b_c=B_c y$, with $B_c$ a constant row. A periodic bond needs no special treatment, since its $\boldsymbol\delta$ already contains the image shift.

Bonds and angles now share one form:

$$E=\frac12\sum_m w_mq_m^2,\qquad q_m=\mathbf b_1\!\cdot\mathbf b_2-t_m .$$

For a bond, $\mathbf b_1=\mathbf b_2$, $t=d^2$ and $w=3\alpha/(4d^2)$. For an angle, $t=-d_1d_2/3$ and $w=3\beta/(4d_1d_2)$. The factor $\frac12$ turns $3/4$ back into the $3/8$ of the energy.

## 3. Derivatives and the Newton step

By the product rule the gradient of one residual, which is a row of the Jacobian $J$, is

$$\nabla q_m=\sum_c\big(b_{2c}B_{1c}^T+b_{1c}B_{2c}^T\big).$$

Differentiating again gives a constant matrix, since $b$ is linear in $y$:

$$\nabla\nabla q_m=\sum_c\big(B_{1c}^TB_{2c}+B_{2c}^TB_{1c}\big).$$

With $W_d={\rm diag}(w_m)$, the energy derivatives are

$$g=J^TW_dq,\qquad H=J^TW_dJ+\sum_m w_mq_m\nabla\nabla q_m .$$

The first part of $H$ cannot be negative. The second is the effect of stored tension. For a bond it contributes $2wq|\delta\mathbf b|^2$ to the quadratic form, which is negative when the bond is compressed. Newton's method solves $H\,\Delta y=-g$ on the free variables.

The cell derivatives are also stresses. At balanced atomic forces, in a supercell of volume $V$, a change of $p$ does work $dE=V\sigma_{zz}\,dp/p$. Thus $\partial E/\partial p=0$ states that the normal stress vanishes. A change of $l$ strains two directions. With $\sigma$ the mean of the two in-plane normal stresses, $dE=2V\sigma\,dl/l$ and

$$\sigma=\frac{l}{2V}\frac{\partial E}{\partial l}.$$

```
build the bond list, the angle pairs and the matrices B
assign species; compute w and t
set u = 0, l = a_Si, p = interpolated alloy parameter
free variables: every u except atom 0, and p
repeat
    b = B y;  q = b1.b2 - t
    assemble J, g, H
    if max|g_free| < 1e-9 nN: stop
    solve H_free s = -g_free by conjugate gradients
        (diagonal preconditioner, relative residual 1e-6)
        if a search direction has curvature <= 0: report failure
    y_free = y_free + s
return p/l - 1, and the stress from dE/dl
```

One atom is pinned because a common translation costs no energy and would make $H$ singular. The free alloy is relaxed by the same routine with $l$ added to the free variables.

## 4. Cost, stability and failure modes

There are $2N$ bonds and $6N$ angles, hence $8N$ residuals. An atom is coupled to itself, 4 neighbours and 12 second neighbours. The displacement part of $H$ therefore has about $17\times9N=153N$ entries when these neighbours are distinct. The cell variables add dense rows of length about $3N$. Assembly and each matrix-vector product cost $O(N)$.

The softest elastic waves have stiffness proportional to the inverse square of the supercell width. Conjugate-gradient iterations grow roughly as the square root of the condition number, thus as $N^{1/3}$. This suggests $O(N^{4/3})$ work per Newton step, an estimate that ignores the few extra soft modes due to pinning.

For one 1000-atom film the largest gradient component before successive steps was 43, 2.8, $4.5\times10^{-3}$, $2.4\times10^{-8}$ and $5.6\times10^{-13}$ nN; the last value met the stopping condition. Full steps sufficed here, but Newton's method is only locally convergent. For a larger misfit or a poor start, add a line search or a trust region. Nonpositive curvature means that the tension term has overcome the elastic stiffness in some direction; the plain step is then unsafe.

Three set-up errors yield converged but wrong answers:

- Holding $p$ fixed leaves a normal stress, so the result is not that of a free film.
- Letting $l$ relax removes the substrate constraint and gives the free alloy.
- Rebuilding the bond list from distances during relaxation can change the network. Here the list is fixed by the crystal topology.

The derivatives were tested on a 1000-atom alloy with random displacements of standard deviation 0.003 nm. Central differences with a step of $10^{-4}$ nm were taken along a random unit vector $v$. The slope of the energy agreed with $g\cdot v$ to within $10^{-5}|g|$, and the rate of change of the gradient agreed with $Hv$ to within $10^{-5}$ of its own norm. For a relaxed film, the energy rebuilt from positions by an independent nearest-neighbour search agreed to within a relative $10^{-9}$.

## 5. Si$_{0.7}$Ge$_{0.3}$ on silicon

The inputs are rounded typical values: $a_{\rm Si}=0.5431$ nm, $a_{\rm Ge}=0.5658$ nm, $\alpha=48.5$ and 38.7 N/m, $\beta=13.8$ and 11.4 N/m, silicon first. The energy is minimized without thermal motion, although the lengths represent room temperature. Four random cells are used, each 2.7 nm wide with 300 Ge atoms among 1000. The last digit of the distortion $T$ below depends on the sampling: single 1000-atom cells scatter between about 2.112% and 2.119%, and 8000-atom cells give 2.116%.

**The free alloy.** Linear interpolation gives $0.5431+0.3(0.0227)=0.54991$ nm. Relaxation gives $a_0=0.54964$ nm, lower by $2.7\times10^{-4}$ nm. A simple spring model explains a shift of this sign. Let springs $k_i$ with preferred parameters $a_i$ share one parameter $a$. Minimizing $\sum k_i(a-a_i)^2$ gives

$$a=\frac{\langle ka\rangle}{\langle k\rangle}=\langle a_i\rangle+\frac{{\rm cov}(k,a_i)}{\langle k\rangle}.$$

Silicon bonds are shorter and stiffer, so the covariance is negative. The model gives the sign only: with $k=\alpha$ for each bond it predicts about $-5\times10^{-4}$ nm, well beyond the shift found. As a test, the alloy was relaxed again with all force constants set to their composition averages and the natural lengths unchanged. The free parameter rose in all four samples, to a mean of 0.54982 nm. Unequal stiffness thus accounts for $1.9\times10^{-4}$ nm of the lowering. The remaining $0.9\times10^{-4}$ nm was not separated into causes.

**The distortion.** The relaxed film has $p=0.55459$ nm and

$$T=\frac pl-1=2.115\,\%,$$

with a standard error of 0.001 percentage points over the four samples.

For the continuum prediction use the mean constants $\alpha=45.56$ and $\beta=13.08$ N/m. Then

$$\kappa=\frac{2(45.56-13.08)}{45.56+3(13.08)}=0.766,\qquad
u=\left(\frac{0.5431}{0.549636}\right)^2-1=-0.02364,$$

$$p=0.549636\sqrt{1+0.766\times0.02364}=0.5546\ {\rm nm},\qquad T=2.116\,\%.$$

The difference from the sample-averaged atomistic result is less than 0.1% of $T$; a single 1000-atom cell can differ by about 0.2%.

The choice of $a_0$ matters more. To first order $p=(1+\kappa)a_0-\kappa l$, hence

$$T=(1+\kappa)\left(\frac{a_0}{l}-1\right),\qquad \delta T=(1+\kappa)\frac{\delta a_0}{l}.$$

Using the interpolated parameter makes $\delta a_0=2.74\times10^{-4}$ nm and $\delta T=0.089$ percentage points. The full squared law with that parameter gives $T=2.204\%$, about 4% above the relaxed value. Most of this error lies in the reference lattice, not in the elastic constants.

**Finite strain in the alloy.** The squared law is not guaranteed here: once the displacements have been eliminated, the energy need not be quadratic in $l^2$ and $p^2$. To isolate this effect, each free sample, with parameters $l_0$ and $p_0$, was relaxed at $l=l_0(1\pm0.002)$. These two states give $k=-\Delta(p^2)/\Delta(l^2)$, and the film is then predicted by

$$p^2=p_0^2-k(l^2-l_0^2).$$

The mean absolute error is $8\times10^{-8}$ nm. The linear law with the same response errs by $5.2\times10^{-5}$ nm. The second-order term of section 1 accounts for the latter: with $e=-0.0119$ and $\kappa=0.765$,

$$a_0\frac{\kappa(1+\kappa)}2e^2=5.3\times10^{-5}\ {\rm nm}.$$

For this alloy and misfit, disorder hardly disturbs the squared law. That is a numerical finding, not a theorem.

**Local structure.** If all atoms stayed on the uniformly strained sites, every bond would be $\sqrt{2l^2+p^2}/4=0.2368$ nm long. Relaxation separates the lengths:

| Bond | Natural (nm) | Film mean (nm) |
|---|---:|---:|
| Si-Si | 0.2352 | 0.2350 |
| Si-Ge | 0.2401 | 0.2382 |
| Ge-Ge | 0.2450 | 0.2411 |

At the same $l$ and $p$, this local relaxation lowers the energy from 11.6 to 6.4 meV/atom. A single average bond length therefore describes the local structure poorly, even though averaged elasticity predicts $T$ well.

## 6. Stress and stored energy

Substitute $\eta_3=-\kappa\eta$ into $W$:

$$W=\Big(C_{11}+C_{12}-\frac{4C_{12}^2}{C_{11}}+\frac{2C_{12}^2}{C_{11}}\Big)\eta^2=M\eta^2,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .$$

For one conventional cell $E=a_0^3M\eta^2$ and $V=l^2p$. Since $d\eta/dl=l/a_0^2$, the stress formula of section 3 gives

$$\sigma=\frac{l}{2l^2p}\,a_0^3\,2M\eta\,\frac{l}{a_0^2}=M\eta\frac{a_0}{p}.$$

With $M=168.1$ GPa and $\eta=u/2=-0.01182$,

$$\sigma=168.1(-0.01182)\frac{0.5496}{0.5546}=-1.97\ {\rm GPa}.$$

The minus sign means compression. The atomistic derivative also gives $-1.97$ GPa. The coherency energy, defined as film minus free alloy, is 3.04 meV/atom in both descriptions. The other 3.4 meV/atom of the film's energy is already present in the free alloy, as the cost of fitting unequal bonds into one network.

## 7. What a real film adds

**Surfaces.** In a homogeneous slab with ideal cut surfaces the layer spacings $s_k$ are the only unknowns. A bond has $r^2=l^2/8+s_k^2$. Same-side bond pairs have dot product $s_k^2-l^2/8$, and pairs across a layer have $-s_ks_{k-1}$. The slab is given the mean force constants and the interpolated $a_0$. Minimizing the Keating energy of 40 layers changes the outermost spacing by $+0.19\%$ and the next by $-0.02\%$, relative to the bulk spacing $p/4$ from the squared law with these same inputs. Four times a middle spacing agrees with that $p$ to within $10^{-6}$ nm. The slab thickens by $5\times10^{-4}$ nm in total. Reconstruction and surface chemistry are absent from this estimate.

**Temperature.** Take rough constant expansion coefficients of $2.6\times10^{-6}$ and $5.9\times10^{-6}$ K$^{-1}$, interpolated linearly. Heating by 600 K to a growth temperature changes the misfit by

$$0.3(5.9-2.6)\times10^{-6}\times600=5.9\times10^{-4},$$

which is 5% of its magnitude. The compressive strain is larger at the growth temperature. The stress need not be, because the elastic constants fall on heating.

**Dislocations.** These can remove the assumption $l=a_{\rm Si}$. For a 60° dislocation of Burgers length $b=a_{\rm Si}/\sqrt2=0.384$ nm, the in-plane component that relieves misfit is $b/2$. Creating unit length of it in a film of thickness $h$ releases about $M|\eta|hb/2$. The line energy is estimated from isotropic elasticity. A screw has shear strain $b/(2\pi r)$ and energy

$$\int\frac G2\Big(\frac{b}{2\pi r}\Big)^2 2\pi r\,dr=\frac{Gb^2}{4\pi}\ln\frac{h}{b}$$

between the radii $b$ and $h$. The standard isotropic result for an edge component has the extra factor $1/(1-\nu)$. At 60° the weights are $1/4$ screw and $3/4$ edge, which combine to $(1-\nu/4)/(1-\nu)$. Adding 1 to the logarithm as a rough core energy, the balance is

$$M|\eta|h\frac b2=\frac{Gb^2(1-\nu/4)}{4\pi(1-\nu)}\Big(\ln\frac hb+1\Big).$$

With $G=(C_{11}-C_{12})/2=47.6$ GPa and $\nu=C_{12}/(C_{11}+C_{12})=0.277$ this gives $h\approx7$ nm. This $G$ is the softer of the two cubic shear constants. The other is $C_{44}=4\alpha\beta/[(\alpha+\beta)a_0]=74$ GPa in the Keating model. The average $G=(C_{11}-C_{12}+3C_{44})/5=63$ GPa, with its matching $\nu=0.22$, raises $h$ to about 10 nm. The result is thus a rough equilibrium estimate that depends on both the isotropic approximation and the core assumption. Slow dislocation formation can keep thicker films strained.

**Comparison with practice.** The model's silicon constants, $C_{11}=166$ and $C_{12}=64$ GPa, are close to the real ones. Its anharmonicity is not. Because $W$ is quadratic in the Green strains, the model has $C_{111}=C_{112}=C_{123}=0$, whereas measured values are about $-825,-451,-64$ GPa for Si and $-710,-389,-18$ GPa for Ge. Adding these terms, interpolated linearly for the alloy, raises $T$ by only 0.005 percentage points, but it removes about half of the gap between the squared and linear laws and changes the stress from $-1.97$ to about $-2.1$ GPa. For pure Ge on Si it raises $p$ by about $1.4\times10^{-4}$ nm and the magnitude of the stress by about 20%. The lattice parameter of real SiGe also lies below linear interpolation, by roughly $6\times10^{-4}$ nm at this composition; the model gives about half of that. The remaining $3\times10^{-4}$ nm would lower $T$ by about 0.1 percentage points. The assumption of a fixed in-plane length can fail through dislocations or through free edges of patterned layers. If a wide film relaxes plastically by a fraction $R$ of its misfit, $T$ and $\sigma$ fall by about the factor $1-R$, reaching zero at full relaxation. Near a patterned edge the stress is no longer equal in the two in-plane directions, and this supercell does not apply. The numerical output lists the remaining values.

## Computed values

```
Input lattice parameters Si, Ge: 0.5431, 0.5658 nm
Input alpha Si, Ge: 48.5, 38.7 N/m
Input beta Si, Ge: 13.8, 11.4 N/m
Ge fraction: 0.30; atoms per cell: 1000
Random samples: 4; cell width: 2.716 nm
Si C11 from energy, formula: 165.531, 165.531 GPa
Si C12 from energy, formula: 63.892, 63.892 GPa
Ge on Si, relaxed p: 0.5822223 nm
Ge on Si, squared-length law: 0.5822223 nm
Ge on Si, linear law: 0.5828016 nm
Largest gradient component before each Newton step (nN):
  4.3e+01, 2.8e+00, 4.5e-03, 2.4e-08, 5.6e-13
Interpolated alloy parameter: 0.549910 nm
Mean alpha, beta: 45.56, 13.08 N/m
Relaxed free alloy parameter: 0.549636 nm
Same, equal force constants: 0.549824 nm
Mean free-cell l0 - p0: 6.98e-07 nm
In-plane misfit strain: -1.1892 %
Film normal parameter p: 0.554586 nm
Film distortion p/l - 1: 2.1149 %
Standard error of distortion: 0.0012 %-points
2C12/C11 from alloy response: 0.76534
2C12/C11 from mean constants: 0.76604
p, squared law with alloy response: 0.554586 nm
p, linear law with alloy response: 0.554638 nm
Mean error, squared law: 7.55e-08 nm
Mean error, linear law: 5.21e-05 nm
Distortion, free alloy + mean constants: 2.1158 %
Distortion, interpolated a0, squared law: 2.2041 %
Distortion, interpolated a0, linear law: 2.2145 %
Si-Si natural, film mean: 0.23517, 0.23497 nm
Si-Ge natural, film mean: 0.24008, 0.23816 nm
Ge-Ge natural, film mean: 0.24500, 0.24112 nm
Mean alloy C11, C12: 154.28, 59.09 GPa
Biaxial modulus: 168.11 GPa
In-plane stress, atoms: -1.9663 GPa
In-plane stress, continuum: -1.9695 GPa
Coherency energy, atoms: 3.0384 meV/atom
Coherency energy, continuum: 3.0431 meV/atom
Film energy, unrelaxed sites: 11.553 meV/atom
Film energy, relaxed sites: 6.439 meV/atom
Slab layers: 40; bulk spacing: 0.138768 nm
Outermost spacing change: 0.1877 %
Second spacing change: -0.0177 %
Slab thickness change, both faces: 4.76e-04 nm
Rough expansion Si: 2.6e-06 per K
Rough expansion Ge: 5.9e-06 per K
Heating above room temperature: 600 K
Thermal change of misfit: 0.0594 %-points
Thermal change / misfit: 5.00 %
Burgers vector length: 0.3840 nm
Isotropic shear modulus: 47.60 GPa
Isotropic Poisson ratio: 0.2769
Estimated dislocation thickness: 7.48 nm
```
